\section*{Locating a gate-oxide breakdown spot from the drain-current ratio}

\section*{The problem}

A transistor channel is a thin conducting strip of length $L$ and width $W$. The source edge lies at $x=0$, the drain edge at $x=L$, and the side edges $y=0$ and $y=W$ are insulating. The gate oxide has broken down at one small spot, at distance $x_0$ from the source edge, and the gate feeds a current $I$ through this spot into the channel. Source and drain are both grounded. The task is to find $x_0$ from the two terminal currents.

The source current $I_S$ and the drain current $I_D$ are counted positive when they leave the channel. At first the spot is the only path from the gate to the channel, and no channel current is lost to the substrate. In the steady state, charge conservation gives
\begin{equation}
I=I_S+I_D,\qquad r\equiv\frac{I_D}{I_S+I_D}.
\label{eq:total}
\end{equation}
If the gate polarity reverses all currents, $r$ is unchanged. The equations contain no natural constants and have the same form in atomic and SI units.

\section*{(a) A uniform line}

\textit{Treat the channel as a line with constant resistance $\varrho$ per unit length. Find $r$.}

\textbf{Solution.} The current divides at the spot. The branch to the source has resistance $\varrho x_0$ and the branch to the drain has resistance $\varrho(L-x_0)$. Both begin at the spot potential and end at zero, so their voltage drops are equal:
\begin{equation}
I_S\,\varrho x_0=I_D\,\varrho(L-x_0).
\end{equation}
Cancel $\varrho$ and insert $I_S=I-I_D$:
\begin{align}
(I-I_D)x_0&=I_DL-I_Dx_0,\nonumber\\
Ix_0&=I_DL,\nonumber\\
r=\frac{I_D}{I}&=\frac{x_0}{L}.
\label{eq:line}
\end{align}
The drain takes the larger share when the spot is nearer the drain, because that branch has the smaller resistance. A spot at the source edge gives $r=0$, one at mid-channel gives $r=1/2$, and one at the drain edge gives $r=1$. The value of $\varrho$ is not needed.

\section*{(b) A strip whose conductance depends on potential}

\textit{A real spot is much narrower than the channel, so the current spreads in two dimensions. It also raises the channel potential, which lowers the gate-to-channel voltage and hence the carrier density. Does either effect change the result?}

\textbf{Solution.} Let $V(x,y)$ be the channel potential. Where diffusion matters, $V$ denotes the quasi-Fermi potential, whose gradient drives drift and diffusion together. At fixed gate voltage, assume that the sheet conductance $g$ is positive and depends on $V$ at the same point and on nothing else. The current per unit width is then
\begin{equation}
\mathbf K=-g(V)\nabla V .
\end{equation}
Let $s(x,y)$ be the current per unit area that enters from the gate, with $\int s\,dA=I$. Charge conservation requires $\nabla\cdot\mathbf K=s$.

The product rule gives
\begin{equation}
\nabla\cdot(x\mathbf K)=K_x+x\,\nabla\cdot\mathbf K=K_x+xs .
\end{equation}
Integrate over the strip and use the divergence theorem on the left. The side edges contribute nothing, since no current crosses them. The source edge contributes nothing, since $x=0$ there. At the drain edge $x=L$, and the outward current is $I_D$. Therefore
\begin{equation}
L I_D=\int K_x\,dA+\int xs\,dA=\int K_x\,dA+I x_0,
\qquad x_0\equiv\frac1I\int xs\,dA .
\label{eq:identity}
\end{equation}
For a small spot, $x_0$ is its position. For an extended one it is the current-weighted mean position.

To evaluate the remaining integral, define
\begin{equation}
\Phi(V)=\int_0^V g(V')\,dV' .
\end{equation}
By the chain rule $\nabla\Phi=g(V)\nabla V$, so $\mathbf K=-\nabla\Phi$ and
\begin{equation}
\int K_x\,dA=-\int_0^W\!\left[\Phi(L,y)-\Phi(0,y)\right]dy=0 ,
\label{eq:ends}
\end{equation}
because $V=0$, and hence $\Phi=0$, on both grounded edges. Equation \eqref{eq:identity} becomes $LI_D=Ix_0$, and once more
\begin{equation}
\boxed{\;\frac{I_D}{I_S+I_D}=\frac{x_0}{L}\;}
\label{eq:main}
\end{equation}

Neither effect changes the result under the stated assumptions. Equation \eqref{eq:main} is a lever rule: the mean $x$ coordinate at which current leaves, $(0\cdot I_S+L\cdot I_D)/I$, equals the mean coordinate at which it enters. The position across the width has dropped out, so the ratio cannot reveal it. Nor can the ratio count spots. Two equal currents entering at $0.2L$ and $0.8L$ give $r=1/2$, as does one spot at mid-channel.

The independence from $g(V)$ was tested numerically with $100\ \mu$A entering at $0.7L$ in the strip of part (e), with grounded edges and $g$ falling linearly with $V$. The potential reached about 0.22~V, a fifth of the 1.1~V gate overdrive, and the ratio was still 0.7. This run keeps the mobility independent of field, so it tests the algebra under the stated assumption rather than a real device; part (f) shows that velocity saturation already matters near a small spot at this current.

\section*{(c) Series resistance and a small drain voltage}

\textit{Now let current pass through a series resistance $R_S$ at the source and $R_D$ at the drain, and let the drain terminal be at a small voltage $v$ instead of zero. Take $g$ constant. Find $r$, and solve for $x_0$ when $v=0$.}

\textbf{Solution.} Equation \eqref{eq:identity} still holds, but the channel edges are no longer at equal potential. With constant $g$, $\Phi=gV$ and
\begin{equation}
\int K_x\,dA=-g\int_0^W[V(L,y)-V(0,y)]\,dy .
\end{equation}
Suppose that the series resistance is spread along the width. If $k_D(y)$ and $k_S(y)$ are the currents per unit width leaving the two edges, then
\begin{equation}
V(L,y)=v+WR_D\,k_D(y),\qquad V(0,y)=WR_S\,k_S(y).
\end{equation}
Since $\int k_D\,dy=I_D$ and $\int k_S\,dy=I_S$,
\begin{equation}
\int K_x\,dA=-gW\,(v+R_DI_D-R_SI_S).
\end{equation}
A single lumped resistor at each end makes the edge potentials constant and gives the same expression. Insert it in \eqref{eq:identity}, divide by $L$, and use the channel resistance $R_{\rm ch}=L/(gW)$:
\begin{equation}
I_D=I\frac{x_0}{L}-\frac{v+R_DI_D-R_SI_S}{R_{\rm ch}} .
\label{eq:mid}
\end{equation}
Multiply by $R_{\rm ch}$, replace $I_S$ by $I-I_D$, and collect $I_D$ on the left:
\begin{equation}
I_D(R_{\rm ch}+R_D+R_S)=R_{\rm ch}I\frac{x_0}{L}+R_SI-v .
\end{equation}
With $R_t=R_{\rm ch}+R_S+R_D$,
\begin{equation}
r=\frac{R_{\rm ch}x_0/L+R_S-v/I}{R_t}.
\label{eq:series}
\end{equation}
For $v=0$, divide \eqref{eq:mid} by $I$, with $I_D/I=r$ and $I_S/I=1-r$, and solve for the position:
\begin{equation}
\frac{x_0}{L}=r+\frac{rR_D-(1-r)R_S}{R_{\rm ch}} .
\label{eq:inverse}
\end{equation}

If $R_S$ and $R_D$ are much smaller than $R_{\rm ch}$, this returns to \eqref{eq:main}. For equal series resistances the correction has the sign of $2r-1$: series resistance draws the ratio towards $1/2$, and the correction moves the spot back towards the nearer end. With $v=0$, a spot in the channel can give only ratios from $R_S/R_t$ to $1-R_D/R_t$. A value outside this range, beyond the measuring error, means that $v$ is not zero, that the assumed resistances are wrong, or that the model does not apply. Entry through the gate overlap of a source or drain extension is one possible reason.

The voltage $v$ adds $-v/R_t$ to $I_D$, whatever the value of $I$. Its effect on the ratio therefore grows as the spot current falls. In this linear model, the same current flows before breakdown, so subtracting the earlier source and drain currents, each from its own later reading, removes the effect from the ratio, provided that $v$ and the channel have not changed and the earlier gate leakage is negligible.

\section*{(d) A channel that is not uniform}

\textit{Return to the line with ideal grounded ends, but let the resistance per length be $\varrho(x)=\varrho_0[1+t(2x/L-1)]$. It is a fraction $t$ above its mean at the drain and the same fraction below it at the source. Find $r$.}

\textbf{Solution.} Equal voltage drops now require
\begin{equation}
I_S\int_0^{x_0}\varrho\,dx=I_D\int_{x_0}^{L}\varrho\,dx .
\end{equation}
Add $I_D\int_0^{x_0}\varrho\,dx$ to both sides. The left side becomes $I\int_0^{x_0}\varrho\,dx$ and the right side $I_D\int_0^L\varrho\,dx$, so
\begin{equation}
r=\frac{\int_0^{x_0}\varrho\,dx}{\int_0^{L}\varrho\,dx}.
\end{equation}
The ratio measures a fraction of resistance, which is a fraction of length if the channel is uniform. For the given tilt,
\begin{equation}
\int_0^{x_0}\varrho\,dx=\varrho_0\left[x_0+t\left(\frac{x_0^2}{L}-x_0\right)\right],
\qquad \int_0^L\varrho\,dx=\varrho_0L .
\end{equation}
With $u=x_0/L$ this gives
\begin{equation}
r=u-t\,u(1-u).
\label{eq:tilt}
\end{equation}
The error vanishes at both ends and is largest at mid-channel, where it is $t/4$. This case differs from part (b): there $g$ varied in space through $V$ alone, and equal edge potentials made the integral vanish. Here $g$ depends explicitly on position, and no function $\Phi(V)$ exists for the whole channel.

\section*{(e) A worked location}

\textit{An n-channel silicon transistor at 300~K has $L=1000$~nm, $W=2000$~nm and a 2~nm SiO$_2$ gate oxide of relative permittivity 3.9. The gate overdrive is 1.1~V, the mobility is 250~cm$^2$/Vs, and each end has a series resistance times width of 100~$\Omega\,\mu$m. The readings are $I_D=6.8\ \mu$A and $I_S=3.2\ \mu$A. Where is the spot?}

\textbf{Solution.} The ratio and the uncorrected position are
\begin{equation}
r=\frac{6.8}{6.8+3.2}=0.68,\qquad rL=680\ \text{nm}.
\end{equation}
For the correction we need $R_{\rm ch}$. Oxide capacitance per area times overdrive gives an inversion charge of 1.90~$\mu$C/cm$^2$. Multiplied by the mobility, this is the sheet conductance, and its inverse is 2106~$\Omega$ per square. Hence
\begin{equation}
R_{\rm ch}=2106\ \Omega\times\frac{1000}{2000}=1053\ \Omega,\qquad
R_S=R_D=\frac{100\ \Omega\,\mu\text{m}}{2\ \mu\text{m}}=50\ \Omega .
\end{equation}
Equation \eqref{eq:inverse} gives
\begin{equation}
x_0=1000\ \text{nm}\left[0.68+\frac{(0.68-0.32)\,50}{1053}\right]
=680\ \text{nm}+17\ \text{nm}=697\ \text{nm}.
\end{equation}
The reading lies well inside the range 0.043 to 0.957 allowed for a spot in the channel.

With equal series resistances, the correction is $L(2r-1)R_S/R_{\rm ch}=(2r-1)R_S\,gW$. At fixed $r$, $g$, $W$ and $R_S$ it does not depend on $L$. The same 17~nm would be a sixth of the length of a 100~nm channel.

\section*{(f) How far can the number be trusted?}

\textit{Estimate the shifts caused by the effects left out of part (e).}

\textbf{Solution.} By \eqref{eq:series}, a change $\Delta r$ moves the inferred position by
\begin{equation}
\Delta x=L\frac{R_t}{R_{\rm ch}}\Delta r=1095\ \text{nm}\times\Delta r .
\end{equation}

\textit{Drain voltage.} An unnoticed $v=0.1$~mV changes $r$ by $-v/(IR_t)$, so
\begin{equation}
\Delta x=-\frac{Lv}{IR_{\rm ch}}
=-\frac{1000\ \text{nm}\times0.1\ \text{mV}}{10\ \mu\text{A}\times1053\ \Omega}
=-9.5\ \text{nm}.
\end{equation}
Keeping this shift below 1~nm at the same current needs the two terminals to agree within about 0.01~mV.

\textit{Non-uniform resistance.} For $t=5\%$, \eqref{eq:tilt} gives $\Delta x=-1000\times0.05\times0.697\times0.303=-10.6$~nm.

\textit{Unequal series resistance.} If $R_D$ is really 10\% larger, or 55~$\Omega$, then \eqref{eq:inverse} places the spot $1000\times0.68\times5/1053=3.2$~nm nearer the drain. Ignoring the excess makes the inferred position too small by this amount.

\textit{Substrate current.} Suppose that 1\% of the gate current goes to the substrate at the spot and never enters the channel. The ratio $I_D/(I_S+I_D)$ is unaffected. Dividing by the gate current instead lowers the ratio by $0.01\times0.68$ and shifts the position by $-7.4$~nm.

\textit{Tunnelling through the intact oxide.} A uniform leakage $I_\ell$ enters at mean position $L/2$. If it is included in the measured total $I$, the mean position of entry is
\begin{equation}
\frac{(I-I_\ell)x_0+I_\ell L/2}{I}=x_0+\frac{I_\ell}{I}\left(\frac L2-x_0\right).
\end{equation}
An assumed 1~A/cm$^2$ over the gate area is 20~nA, and the shift is $0.002\times(500-697)=-0.4$~nm.

\textit{Random current errors.} Differentiating $r=I_D/(I_S+I_D)$ gives
\begin{equation}
dr=\frac{I_S\,dI_D-I_D\,dI_S}{(I_S+I_D)^2}
=r(1-r)\left(\frac{dI_D}{I_D}-\frac{dI_S}{I_S}\right).
\end{equation}
Independent relative errors of 0.5\% in each current add in quadrature to $\sqrt2\times0.005\times0.68\times0.32=0.0015$, a standard deviation of 1.7~nm in position.

\textit{Channel debiasing.} With series resistance, the edges are not quite at equal potential, so the cancellation of part (b) is incomplete. A two-dimensional numerical solution with a square spot 4~nm wide at $y=0.3W$ gives a shift of 0.007~nm; it is somewhat larger, about 0.013~nm, for a spot next to a side edge. The peak potential is about 21~mV, whereas the line picture predicts only $6.8\ \mu\text{A}\times(0.303\times1053+50)\ \Omega=2.5$~mV. The excess comes from current crowding around the small spot, which raises the spot potential but leaves the division of current almost untouched.

\textit{Velocity saturation.} Let the mobility fall with field $E$ by the factor $1/(1+E/E_c)$. A saturation velocity of $10^7$~cm/s then gives $E_c=0.04$~MV/cm. Since $g$ now depends on the gradient of $V$, the step to $\Phi(V)$ fails. The sign of the shift follows from a line with current $k$ per unit width. Solving $k=gE/(1+E/E_c)$ for the field gives
\begin{equation}
E=\frac{k/g}{1-k/(gE_c)} ,
\end{equation}
so the effective resistance $E/k$ rises with current. Here the drain branch carries more current, its resistance rises by the larger fraction, and $r$ falls. The two-dimensional solution, which also includes debiasing, agrees in sign and gives $-0.35$~nm for a spot at $y=0.3W$; the value depends on the position across the width. Close to the spot this local model is only a rough guide, because the electron mean free path, roughly 10~nm at this mobility and carrier density, exceeds the 4~nm spot width. The same caution applies to the peak potential given above. The local law also caps the current per unit width at $gE_c\approx1.9$~mA/$\mu$m, or about $30\ \mu$A through the 16~nm perimeter of this spot, so it cannot be used for much larger currents from so small a spot.

\textit{Comparison with real devices.} The oxide thickness, mobility and series resistance are rough values for a planar thin-oxide silicon transistor. The channel is long compared with those of modern logic transistors, and real spot currents range over orders of magnitude around the chosen $10\ \mu$A. Real channels depart from uniform sheet resistance, for instance where the doping is raised near the ends; if the resistance varies only along the length, the shift follows from the ratio of integrals in part (d), and the 10~nm found above holds only for the assumed 5\% tilt. If the profile along the length also changes across the width, that formula no longer holds and the ratio depends on the width position of the spot as well. The simple capacitance formula also neglects gate depletion and the finite depth of the inversion layer. Both lower the charge and so raise $R_{\rm ch}$. For a 2~nm oxide the effect is not small: an inversion layer about 1~nm deep alone adds roughly $(3.9/11.7)\times1$~nm to the effective oxide thickness, and with a depleted polysilicon gate the rise in $R_{\rm ch}$ is of order 20 to 40\%, which would cut the 17~nm correction by about 3 to 5~nm. Changes in the silicon close to the spot, caused by the breakdown itself, are not included.

For these readings the spot lies about 700~nm from the source edge. The 0.1~mV offset and the 5\% tilt each move this by about 10~nm, far more than tunnelling, debiasing or velocity saturation does. This ranking holds near $10\ \mu$A. The offset and tunnelling shifts scale as $1/I$, so at $0.1\ \mu$A the same 20~nA of leakage would move the position by about 40~nm, while the velocity-saturation shift grows roughly in proportion to $I$. The numerical output lists the shifts at $10\ \mu$A.

\section*{Table of computed values}
\begin{verbatim}
INPUTS
channel length: 1000 nm
channel width: 2000 nm
oxide thickness: 2 nm
oxide relative permittivity: 3.9
gate overdrive: 1.1 V
mobility: 250 cm2/Vs
saturation velocity: 1e+07 cm/s
series resistance times width, each end: 100 ohm um
drain current: 6.8 uA
source current: 3.2 uA
CHANNEL
inversion charge: 1.899 uC/cm2
sheet resistance: 2106 ohm per square
channel resistance: 1053 ohm
series resistance, each end: 50 ohm
POSITION FROM SOURCE EDGE
drain current ratio: 0.68
simple position: 680 nm
series-corrected position: 697.1 nm
series correction: 17.09 nm
lowest ratio for a spot in the channel: 0.04336
highest ratio for a spot in the channel: 0.9566
SHIFTS OF APPARENT POSITION
drain offset assumed: 0.1 mV
shift from drain offset: -9.5 nm
resistance tilt assumed: 5 % up at drain, down at source
shift from resistance tilt: -10.6 nm
excess drain series resistance assumed: 10 %
position error if this excess is ignored: -3.23 nm
substrate share of gate current assumed: 1 %
shift if gate current is the divisor: -7.45 nm
tunnelling leakage assumed: 1 A/cm2
total tunnelling leakage: 20 nA
shift from tunnelling leakage: -0.394 nm
random error of each current assumed: 0.5 %
resulting position error (1 s.d.): 1.68 nm
shift from debiasing alone: 0.0069 nm
shift with velocity saturation, grid 1: -0.35 nm
shift with velocity saturation, grid 2: -0.35 nm
peak channel potential, constant mobility: 20.8 mV
peak channel potential, with saturation: 22.8 mV
critical field: 0.04 MV/cm
TESTS
largest ratio error, four spots in strip: 9.9e-15
strong-debiasing test: peak potential: 0.224 V
strong-debiasing test: ratio (spot at 0.7 L): 0.7
nonlinear line test: ratio (spot at 0.7 L): 0.7
\end{verbatim}
